**Mirror symmetry and short-circuit photocurrent with two Schottky contacts**

In a mirror-symmetric channel with both contacts at one voltage, reflecting the light reverses the current per width $I$, so uniform light gives $I=0$. At weak light, and with strong upward band bending at the contacts, $I\approx\eta(I_L-I_R)$ with $\eta=R_B/(2R_B+R_{ch})$, where $I_L$ and $I_R$ are the hole photocurrents into the left and right contacts, and $R_B$ and $R_{ch}$ are the electron resistances (times width) of one barrier and of the channel. The program solves the coupled potential, electron and hole equations on a deliberately lopsided grid. It asserts that left and right illumination give opposite currents and that uniform light gives zero within discretization error, both at weak light and at $10^4$ times the intensity. It also asserts the dark resistance, the formula for a lit strip and the odd position dependence of the response. For the example, one lit contact gives 3.46 pA/µm, against 0.003 pA/µm for uniform light, a remainder that shrinks fourfold when the grid is refined. Two controls show that unequal barriers give −5.5 pA/µm under uniform light, and that removing the band bending cuts the one-sided current to about a thousandth. Tunnelling and image-force lowering, which the solver leaves out, would reduce $\eta$ below 0.48. The program's figure of 0.22 overstates the drop, because it multiplies the two effects as if they were independent and divides all of $R_B$ by the product, including the part due to diffusion through the barrier layer.

## Numerical check

```python
"""
Result under test: a mirror-symmetric channel with two identical Schottky
contacts, both at the same voltage, gives no net photocurrent under
mirror-even light, while weak light on one contact gives, for
strong upward band bending at the contacts, approximately
    I = eta (I_L - I_R),   eta = R_B / (2 R_B + R_ch).
I        current per width, positive from the channel into the left contact
I_L, I_R hole photocurrents collected by the left and right contacts
R_B      electron resistance (times width) of one barrier, R_ch of the channel
The reference side solves the gated-channel Poisson equation together with
electron and hole drift-diffusion and thermionic contacts. Its grid is finer
on the right than on the left, so a zero current is not built in.
Potential psi is in units of kT/q, with E_C = -kT psi and the metal Fermi
level at zero; densities inside the solver are in units of N0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded

q, hbar, eps0 = const.e, const.hbar, const.epsilon_0
T = 300.0
VT = const.k * T / q
L = 2e-6                          # channel length, m
t_film, t_ox = 6e-9, 30e-9        # film and oxide thickness, m
eps_film, eps_ox = 15.0, 3.9      # relative permittivities
mass = 0.5 * const.m_e            # both carriers
degeneracy = 4                    # spin times valley, both bands
gap, barrier = 1.3, 0.30          # eV
N0 = 1e16                         # electron density far from contacts, 1/m^2
mu_n, mu_p = 30e-4, 10e-4         # m^2/Vs
tau = 1e-9                        # s
intensity, photon_eV, absorbed = 1000.0, 2.33, 0.1
strong_factor = 1e4
strip = 500e-9                    # lit length at one contact, m

Nband = degeneracy * mass * const.k * T / (2 * np.pi * hbar**2)
v_th = np.sqrt(const.k * T / (2 * np.pi * mass))
C_ox = eps_ox * eps0 / t_ox
lam = np.sqrt(eps_film * eps0 * t_film / C_ox)
kappa = q * N0 / (C_ox * VT)
psi_bulk = np.log(N0 / Nband)
psi_gate = psi_bulk + kappa
Dn, Dp = mu_n * VT, mu_p * VT
Lp = np.sqrt(Dp * tau)
ni2 = (Nband / N0)**2 * np.exp(-gap / VT)
G = intensity * absorbed / (photon_eV * q)
PA = 1e6                          # A/m to pA/um


def bernoulli(z):
    small = np.abs(z) < 1e-3
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2 + z * z / 12, safe / np.expm1(safe))


class Device:
    def __init__(self, phi_left, phi_right, nodes=601):
        s = np.linspace(0, L, 40001)
        dens = 0.2 + np.exp(-s / 80e-9) + 1.6 * np.exp(-(L - s) / 80e-9)
        cum = cumulative_trapezoid(dens, s, initial=0)
        self.x = np.interp(np.linspace(0, cum[-1], nodes), cum, s)
        self.h = np.diff(self.x)
        mid = 0.5 * (self.x[1:] + self.x[:-1])
        self.edge = np.concatenate(([0.0], mid, [L]))
        self.cell = np.diff(self.edge)
        self.psi_c = np.array([-phi_left, -phi_right]) / VT
        self.n_c = Nband / N0 * np.exp(self.psi_c)
        self.p_c = ni2 / self.n_c
        self.psi0 = self.equilibrium()
        n = Nband / N0 * np.exp(self.psi0)
        self.y0 = np.column_stack((self.psi0, n, ni2 / n)).ravel()

    def equilibrium(self):
        psi = np.full(self.x.size, psi_bulk)
        psi[0], psi[-1] = self.psi_c
        a, c = lam**2 / self.h, self.cell[1:-1]
        for _ in range(200):
            charge = kappa * Nband / N0 * np.exp(psi[1:-1])
            res = np.diff(a * np.diff(psi)) - c * (psi[1:-1] - psi_gate + charge)
            ab = np.zeros((3, c.size))
            ab[0, 1:] = a[1:-1]
            ab[1] = -a[:-1] - a[1:] - c * (1 + charge)
            ab[2, :-1] = a[1:-1]
            step = solve_banded((1, 1), ab, -res)
            psi[1:-1] += step
            if np.max(np.abs(step)) < 1e-10:
                return psi
        raise RuntimeError("equilibrium not converged")

    def light(self, start, stop):
        """Pairs made per second in each grid cell, in units of N0."""
        lo = np.maximum(self.edge[:-1], start)
        hi = np.minimum(self.edge[1:], stop)
        return G / N0 * np.clip(hi - lo, 0, None)

    def residual(self, y, gen, bias):
        psi, n, p = y[0::3], y[1::3], y[2::3]
        d = np.diff(psi)
        up, down = bernoulli(d), bernoulli(-d)
        fn = Dn / self.h * (n[:-1] * down - n[1:] * up)
        fp = Dp / self.h * (p[:-1] * up - p[1:] * down)
        fn = np.concatenate(([-v_th * (n[0] - self.n_c[0])], fn,
                             [v_th * (n[-1] - self.n_c[1])]))
        fp = np.concatenate(([-v_th * (p[0] - self.p_c[0])], fp,
                             [v_th * (p[-1] - self.p_c[1])]))
        rec = self.cell * (n * p - ni2) / (tau * (n + p + 2 * np.sqrt(ni2)))
        out = np.empty(y.size, dtype=y.dtype)
        slope = lam**2 * d / self.h
        inner = np.diff(slope) - self.cell[1:-1] * (
            psi[1:-1] - psi_gate + kappa * (n[1:-1] - p[1:-1]))
        out[3:-3:3] = inner / 1e-9
        out[0] = 1e3 * (psi[0] - self.psi_c[0])
        out[-3] = 1e3 * (psi[-1] - self.psi_c[1] - bias / VT)
        out[1::3] = (np.diff(fn) - gen + rec) / 1e2
        out[2::3] = (np.diff(fp) - gen + rec) / 1e2
        return out

    def jacobian(self, y, gen, bias):
        """Band matrix of derivatives by complex steps, nine column groups."""
        size, tiny = y.size, 1e-20
        ab = np.zeros((11, size))
        for group in range(9):
            cols = np.arange(group, size, 9)
            z = y.astype(complex)
            z[cols] += 1j * tiny
            deriv = self.residual(z, gen, bias).imag / tiny
            for m in range(9):
                rows = 3 * (cols // 3) - 3 + m
                ok = (rows >= 0) & (rows < size)
                ab[5 + rows[ok] - cols[ok], cols[ok]] = deriv[rows[ok]]
        return ab

    def solve(self, gen, bias=0.0, start=None):
        y = (self.y0 if start is None else start).copy()
        for _ in range(60):
            step = solve_banded((5, 5), self.jacobian(y, gen, bias),
                                -self.residual(y, gen, bias))
            damp = min(1.0, 1.0 / max(np.max(np.abs(step[0::3])), 1e-300))
            y += damp * step
            err = max(np.max(np.abs(step[0::3])), np.max(np.abs(step[1::3])),
                      np.max(np.abs(step[2::3])) / (np.max(y[2::3]) + 1e-9))
            if damp == 1.0 and err < 1e-7:
                return y
        raise RuntimeError("Newton iteration not converged")

    def current(self, y):
        left = v_th * (y[2] - self.p_c[0]) - v_th * (y[1] - self.n_c[0])
        right = v_th * (y[-1] - self.p_c[1]) - v_th * (y[-2] - self.n_c[1])
        assert abs(left + right) < 1e-4 * abs(left) + 1e-7   # conservation
        return q * N0 * left

    def photocurrent(self, start, stop):
        return self.current(self.solve(self.light(start, stop)))

    def strong(self, start, stop):
        gen, y = self.light(start, stop), None
        for factor in np.geomspace(1, strong_factor, 25):
            y = self.solve(factor * gen, start=y)
        return self.current(y), y

    def barrier_data(self, side):
        """Barrier resistance and hole-sink depth from the dark profile."""
        s = np.linspace(0, L / 2, 20001)
        pos = s if side == 0 else L - s
        n = Nband * np.exp(CubicSpline(self.x, self.psi0)(pos))
        emission = VT / (q * v_th * self.n_c[side] * N0)
        crossing = trapezoid(1 / n - 1 / N0, s) / (q * mu_n)
        return emission + crossing, trapezoid(1 - n / N0, s)


dev = Device(barrier, barrier)
R_B, w = dev.barrier_data(0)
R_ch = L / (q * mu_n * N0)
eta = R_B / (2 * R_B + R_ch)

# Dark resistance from a small applied voltage
V_small = 1e-4
R_solver = V_small / dev.current(dev.solve(0 * dev.cell, bias=V_small))
assert abs(R_solver / (2 * R_B + R_ch) - 1) < 0.01

# Mirror symmetry; tolerances cover the lopsided grid's discretization error
I_left = dev.photocurrent(0, strip)
I_right = dev.photocurrent(L - strip, L)
I_uniform = dev.photocurrent(0, L)
I_middle = dev.photocurrent(L / 2 - strip / 2, L / 2 + strip / 2)
I_uniform_coarse = Device(barrier, barrier, 301).photocurrent(0, L)
assert I_left > 0
assert abs(I_left + I_right) < 5e-3 * I_left
assert abs(I_uniform) < 2e-3 * I_left and abs(I_middle) < 2e-3 * I_left
assert abs(I_uniform) < 0.5 * abs(I_uniform_coarse)

# The same at strong light, where the response need not be linear
S_left, _ = dev.strong(0, strip)
S_right, _ = dev.strong(L - strip, L)
S_uniform, y_strong = dev.strong(0, L)
assert abs(S_left + S_right) < 1e-2 * S_left
assert abs(S_uniform) < 1e-2 * S_left
m = dev.x.size // 2
fermi_rise = VT * (np.log(y_strong[3 * m + 1] * N0 / Nband) - y_strong[3 * m])
assert fermi_rise > VT

# Size of the current for light on one contact
I_L = q * G * (w + Lp * (1 - np.exp(-(strip - w) / Lp)))
assert abs(eta * I_L / I_left - 1) < 0.04


def kernel(x):
    return -q * eta * np.sinh((x - L / 2) / Lp) / np.sinh((L / 2 - w) / Lp)


strip_rows = []
for a, b in ((200e-9, 300e-9), (400e-9, 500e-9), (1500e-9, 1600e-9)):
    found = dev.photocurrent(a, b)
    law = G * quad(kernel, a, b)[0]
    assert abs(law / found - 1) < 0.03
    strip_rows.append((a, b, found, law))

# Control 1: unequal barriers under uniform light
barrier_2 = 0.35
uneven = Device(barrier, barrier_2)
R_1, w_1 = uneven.barrier_data(0)
R_2, w_2 = uneven.barrier_data(1)
I_uneven = uneven.photocurrent(0, L)
I_uneven_law = q * G * (R_1 * (w_1 + Lp) - R_2 * (w_2 + Lp)) / (R_1 + R_2 + R_ch)
assert abs(I_uneven_law / I_uneven - 1) < 0.05

# Control 2: no band bending, light on the left contact only
flat_barrier = -VT * psi_bulk
I_flat = Device(flat_barrier, flat_barrier).photocurrent(0, strip)
assert abs(I_flat) < 0.02 * I_left

# Sizes of neglected effects
spline = CubicSpline(dev.x, dev.psi0)
field = VT * spline(0.0, 1)
s = np.linspace(0, 150e-9, 6001)
E_C = -VT * spline(s)
energies = np.linspace(flat_barrier + 1e-3, barrier, 400)
action = np.array([trapezoid(np.sqrt(2 * mass * q * np.clip(E_C - E, 0, None)), s)
                   for E in energies])
weight = np.exp(-2 * action / hbar + (barrier - energies) / VT)
tunnel_gain = 1 + trapezoid(weight, energies) / VT
image = np.sqrt(q * field / (4 * np.pi * eps_film * eps0))
R_low = R_B / tunnel_gain * np.exp(-image / VT)
eta_low = R_low / (2 * R_low + R_ch)
degenerate_shift = VT * (np.log(np.expm1(N0 / Nband)) - psi_bulk)
R_thermal = 1e-7                  # rough film-to-substrate value, m^2 K/W
heating = intensity * absorbed * R_thermal
seebeck = const.k / q * (2 - psi_bulk)
I_thermal = seebeck * heating / (2 * R_B + R_ch)

print(f"temperature {T:.0f} K, kT/q {VT*1e3:.2f} mV")
print(f"channel length {L*1e6:.1f} um, film {t_film*1e9:.0f} nm, oxide {t_ox*1e9:.0f} nm")
print(f"relative permittivity: film {eps_film:.1f}, oxide {eps_ox:.1f}")
print(f"effective mass {mass/const.m_e:.2f} m_e, degeneracy {degeneracy}")
print(f"gap {gap:.2f} eV, electron barrier {barrier:.2f} eV")
print(f"mobilities: electrons {mu_n*1e4:.0f}, holes {mu_p*1e4:.0f} cm2/Vs")
print(f"hole lifetime {tau*1e9:.1f} ns, diffusion length {Lp*1e9:.1f} nm")
print(f"channel electron density {N0*1e-4:.2e} cm^-2")
print(f"band density of states N_c {Nband*1e-4:.3e} cm^-2")
print(f"E_C - E_F in mid-channel {flat_barrier*1e3:.1f} meV")
print(f"band bending at contact {(barrier-flat_barrier)*1e3:.1f} meV")
print(f"electrostatic length {lam*1e9:.1f} nm, hole-sink depth w {w*1e9:.1f} nm")
print(f"one-way thermal velocity {v_th*100:.3e} cm/s")
print(f"light {intensity*0.1:.0f} mW/cm2, photon {photon_eV:.2f} eV, absorbed {absorbed:.2f}")
print(f"pair generation G {G*1e-4:.3e} cm^-2 s^-1")
print(f"barrier resistance R_B {R_B*1e3:.0f} kohm um")
print(f"channel resistance R_ch {R_ch*1e3:.0f} kohm um")
print(f"total resistance: formula {(2*R_B+R_ch)*1e3:.0f}, solver {R_solver*1e3:.0f} kohm um")
print(f"sharing factor eta {eta:.4f}")
print(f"lit strip at one contact {strip*1e9:.0f} nm")
print(f"hole photocurrent I_L, left strip {I_L*PA:.3f} pA/um")
print(f"I left strip: formula {eta*I_L*PA:.3f}, solver {I_left*PA:.3f} pA/um")
print(f"I right strip: solver {I_right*PA:.3f} pA/um")
print(f"I middle strip: solver {I_middle*PA:.1e} pA/um")
print(f"I uniform light: solver {I_uniform*PA:.1e} pA/um (601 nodes)")
print(f"I uniform light: solver {I_uniform_coarse*PA:.1e} pA/um (301 nodes)")
for a, b, found, law in strip_rows:
    print(f"I strip {a*1e9:.0f}-{b*1e9:.0f} nm: law {law*PA:.4f}, solver {found*PA:.4f} pA/um")
print(f"strong light: {strong_factor:.0e} times the intensity")
print(f"strong, left strip {S_left*1e3:.3f} nA/um, right strip {S_right*1e3:.3f} nA/um")
print(f"strong, uniform {S_uniform*1e3:.1e} nA/um")
print(f"strong left current / linear extrapolation {S_left/(strong_factor*I_left):.3f}")
print(f"strong, uniform: mid-channel electron Fermi level rise {fermi_rise*1e3:.1f} meV")
print(f"barriers {barrier:.2f} and {barrier_2:.2f} eV: R {R_1*1e3:.0f} and {R_2*1e3:.0f} kohm um")
print(f"  uniform light: formula {I_uneven_law*PA:.3f}, solver {I_uneven*PA:.3f} pA/um")
print(f"no band bending, left strip: solver {I_flat*PA:.1e} pA/um")
print(f"largest field {field*1e-8:.3f} MV/cm")
print(f"tunnelling multiplies electron emission by about {tunnel_gain:.2f}")
print(f"image-force barrier lowering about {image*1e3:.0f} meV")
print(f"eta if both factors divided all of R_B (overstates the drop) {eta_low:.3f}")
print(f"Fermi-level shift from degeneracy {degenerate_shift*1e3:.2f} meV")
print(f"rough thermal resistance {R_thermal:.0e} m2K/W, heating {heating:.1e} K")
print(f"thermoelectric current, full R_B and lit metal as warm as the film, about {I_thermal*PA:.1e} pA/um")
print("all good")
```

Running it gives:

```
temperature 300 K, kT/q 25.85 mV
channel length 2.0 um, film 6 nm, oxide 30 nm
relative permittivity: film 15.0, oxide 3.9
effective mass 0.50 m_e, degeneracy 4
gap 1.30 eV, electron barrier 0.30 eV
mobilities: electrons 30, holes 10 cm2/Vs
hole lifetime 1.0 ns, diffusion length 160.8 nm
channel electron density 1.00e+12 cm^-2
band density of states N_c 1.080e+13 cm^-2
E_C - E_F in mid-channel 61.5 meV
band bending at contact 238.5 meV
electrostatic length 26.3 nm, hole-sink depth w 14.2 nm
one-way thermal velocity 3.804e+06 cm/s
light 100 mW/cm2, photon 2.33 eV, absorbed 0.10
pair generation G 2.679e+16 cm^-2 s^-1
barrier resistance R_B 6233 kohm um
channel resistance R_ch 416 kohm um
total resistance: formula 12882, solver 12897 kohm um
sharing factor eta 0.4838
lit strip at one contact 500 nm
hole photocurrent I_L, left strip 7.175 pA/um
I left strip: formula 3.471, solver 3.461 pA/um
I right strip: solver -3.458 pA/um
I middle strip: solver 3.4e-05 pA/um
I uniform light: solver 3.2e-03 pA/um (601 nodes)
I uniform light: solver 1.2e-02 pA/um (301 nodes)
I strip 200-300 nm: law 0.4869, solver 0.4867 pA/um
I strip 400-500 nm: law 0.1402, solver 0.1402 pA/um
I strip 1500-1600 nm: law -0.1402, solver -0.1400 pA/um
strong light: 1e+04 times the intensity
strong, left strip 29.383 nA/um, right strip -29.355 nA/um
strong, uniform 3.0e-02 nA/um
strong left current / linear extrapolation 0.849
strong, uniform: mid-channel electron Fermi level rise 83.0 meV
barriers 0.30 and 0.35 eV: R 6233 and 41492 kohm um
  uniform light: formula -5.558, solver -5.538 pA/um
no band bending, left strip: solver 4.5e-03 pA/um
largest field 0.306 MV/cm
tunnelling multiplies electron emission by about 4.65
image-force barrier lowering about 54 meV
eta if both factors divided all of R_B (overstates the drop) 0.221
Fermi-level shift from degeneracy 1.21 meV
rough thermal resistance 1e-07 m2K/W, heating 1.0e-05 K
thermoelectric current, full R_B and lit metal as warm as the film, about 2.9e-04 pA/um
all good
```
